# Clausing's integral equation and the long-tube limit for a via: a numerical check

```python
# Result under test: free-molecular transmission W of a cylindrical via whose
# walls re-emit every molecule by the cosine law (Clausing integral equation):
#   w(x) = S(L-x) + integral_0^L K(|x-x'|) w(x') dx'
#   W = F(L) + (2/R) integral_0^L S(x) w(x) dx  ->  8R/(3L) = 4D/(3L), L >> D
# R radius, D diameter, L length, x depth below the entrance.
# w(x): probability that a molecule leaving the wall at x passes the far end.
# K: wall-to-wall density, S: wall-to-opening and F: opening-to-opening
# first-flight probabilities. Inside the functions lengths are in units of R.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad


def F(z):
    return 4 / (np.sqrt(z * z + 4) + z) ** 2


def S(z):
    return F(z) / np.sqrt(z * z + 4)


def K(z):
    return 0.5 * (1 - z * (z * z + 6) / (z * z + 4) ** 1.5)


def solve_wall(length, wall_stick=0.0, refine=1):
    """Nystrom solution; the kernel cusp is softened by subtracting w(x)."""
    panels = refine * int(np.ceil(min(max(12, 2 * length), 400)))
    g, gw = np.polynomial.legendre.leggauss(6)
    h = length / panels
    x = (h * (np.arange(panels)[:, None] + 0.5 * (g + 1))).ravel()
    q = np.tile(0.5 * h * gw, panels)
    keep = 1 - wall_stick
    m = K(np.abs(x[:, None] - x)) * q
    diagonal = 1 - keep * (1 - S(x) - S(length - x)) + keep * m.sum(axis=1)
    matrix = -keep * m
    matrix[np.diag_indices_from(matrix)] += diagonal
    return x, q, np.linalg.solve(matrix, S(length - x))


def transmission(length, wall_stick=0.0, refine=1):
    x, q, w = solve_wall(length, wall_stick, refine)
    return F(length) + (1 - wall_stick) * 2 * np.sum(q * S(x) * w)


def profile_at(point, length, solution):
    x, q, w = solution
    m = q * K(np.abs(point - x))
    return (S(length - point) + m @ w) / (S(point) + S(length - point) + m.sum())


def trace(length, count, seed, start=None, wall_stick=0.0, bottom_stick=1.0):
    """Three-dimensional ray tracing: fraction of molecules kept at the bottom."""
    rng = np.random.default_rng(seed)
    pos = np.zeros((count, 3))
    normal = np.zeros((count, 3))
    if start is None:
        pos[:, 0] = np.sqrt(rng.random(count))
        normal[:, 2] = 1
    else:
        pos[:, 0] = 1
        pos[:, 2] = start
        normal[:, 0] = -1
    kept = 0
    while len(pos):
        # normal plus a random unit vector is distributed by the cosine law
        v = rng.normal(size=pos.shape)
        d = normal + v / np.sqrt((v * v).sum(axis=1))[:, None]
        a = d[:, 0] ** 2 + d[:, 1] ** 2
        b = pos[:, 0] * d[:, 0] + pos[:, 1] * d[:, 1]
        c = np.minimum(pos[:, 0] ** 2 + pos[:, 1] ** 2 - 1, 0)
        t = (-b + np.sqrt(b * b - a * c)) / a
        z = pos[:, 2] + t * d[:, 2]
        bottom = z > length
        t[bottom] = (length - pos[bottom, 2]) / d[bottom, 2]
        new = pos + t[:, None] * d
        new[bottom, 2] = length
        new_normal = np.zeros_like(new)
        wall = ~bottom
        radius = np.sqrt(new[wall, 0] ** 2 + new[wall, 1] ** 2)
        new[wall, :2] /= radius[:, None]
        new_normal[wall, :2] = -new[wall, :2]
        new_normal[bottom, 2] = -1
        draw = rng.random(len(new))
        stuck_bottom = bottom & (draw < bottom_stick)
        kept += int(stuck_bottom.sum())
        lost = stuck_bottom | (z < 0) | (wall & (draw < wall_stick))
        pos, normal = new[~lost], new_normal[~lost]
    return kept / count


# --- first-flight probabilities against surface integrals of the cosine law
g, gw = np.polynomial.legendre.leggauss(40)
rho, rho_w = 0.5 * (g + 1), 0.5 * gw
phi = 2 * np.pi * np.arange(160) / 160
dphi = 2 * np.pi / 160
for z in (0.7, 1.5, 4.0):
    r2 = z * z + 2 * (1 - np.cos(phi))
    k_direct = np.sum((1 - np.cos(phi)) ** 2 / (np.pi * r2 ** 2)) * dphi
    assert abs(k_direct - K(z)) < 1e-8
    p, f = rho[:, None], phi[None, :]
    r2 = z * z + 1 + p * p - 2 * p * np.cos(f)
    part = (1 - p * np.cos(f)) * z * p / (np.pi * r2 ** 2)
    assert abs(np.sum(rho_w[:, None] * part) * dphi - S(z)) < 1e-7
    p1, p2, f = rho[:, None, None], rho[None, :, None], phi[None, None, :]
    r2 = z * z + p1 ** 2 + p2 ** 2 - 2 * p1 * p2 * np.cos(f)
    part = 2 * p1 * p2 * z * z / (np.pi * r2 ** 2)
    weight = rho_w[:, None, None] * rho_w[None, :, None]
    assert abs(np.sum(weight * part) * dphi - F(z)) < 1e-7
    assert abs(quad(K, z, np.inf)[0] - S(z)) < 1e-7
    assert abs(2 * quad(S, z, np.inf)[0] - F(z)) < 1e-7

# --- integral of F, mean square axial step, mean flight path
area_F = quad(F, 0, np.inf)[0]
assert abs(area_F - 4 / 3) < 1e-7


def stable_K(z):
    # -dS/dz in a form free of cancellation at large z
    s = np.sqrt(z * z + 4)
    return S(z) * (2 * s + z) / s ** 2


assert max(abs(stable_K(z) - K(z)) for z in (0.0, 0.3, 2.0, 9.0)) < 1e-12
step2 = 2 * quad(lambda z: z * z * stable_K(z), 0, np.inf)[0]
assert abs(step2 - 8 / 3) < 1e-6


def flight_part(u, angle):
    m = 2 * np.sin(angle / 2)          # chord projected on the cross-section
    z = m * np.tan(u)
    r = np.hypot(z, m)
    return r * (m * m / 2) ** 2 / (np.pi * r ** 4) * m / np.cos(u) ** 2


mean_path = dblquad(flight_part, 0, 2 * np.pi, -np.pi / 2, np.pi / 2)[0]
assert abs(mean_path - 2) < 1e-5

# --- action of the integral operator on a linear profile
length = 7.0
for x in (0.4, 3.0, 6.1):
    left = quad(lambda y: K(abs(x - y)) * y, 0, x)[0]
    right = quad(lambda y: K(abs(x - y)) * y, x, length)[0]
    closed = length * S(length - x) + 0.5 * (F(length - x) - F(x))
    assert abs(x - left - right - closed) < 1e-8

# --- transmission over aspect ratio: exact identity, bounds, limit
table = []
for aspect in (1, 2, 5, 10, 20, 50, 200):
    length = 2.0 * aspect
    x, q, w = solve_wall(length)
    W = F(length) + 2 * np.sum(q * S(x) * w)
    W_identity = 2 / length * np.sum(q * F(x) * (1 - w))
    # tolerance: the kernel cusp limits the quadrature on the longest tube
    assert abs(W_identity / W - 1) < 5e-4
    limit = 4 / (3 * aspect)
    lower = limit * (1 - np.sqrt(3 / length) - 2 / length)
    assert lower < W < limit
    table.append((aspect, W, limit, W / limit))
ratios = [row[3] for row in table]
assert all(b > a for a, b in zip(ratios, ratios[1:]))
assert 1 - ratios[-1] < 0.03

# --- worked example: rough typical values for TaN barrier deposition
D_nm, L_nm, T = 50.0, 500.0, 523.0
p_torr, p_carrier_torr = 0.1, 1.0
weights = {"Ta": 180.948, "N": 14.007, "C": 12.011, "H": 1.008}
formula = {"Ta": 1, "N": 5, "C": 10, "H": 30}
mass_u = sum(weights[e] * n for e, n in formula.items())
argon_u = 39.95
size_nm, argon_nm = 0.9, 0.36          # rough collision diameters
length = 2 * L_nm / D_nm
solution = solve_wall(length)
W = transmission(length)
assert abs(W - transmission(length, refine=3)) < 2e-5
limit = 4 * D_nm / (3 * L_nm)

rays = 120000
W_rays = trace(length, rays, 1)
W_error = np.sqrt(W_rays * (1 - W_rays) / rays)
assert abs(W_rays - W) < 4.5 * W_error
quarter, three = (profile_at(f * length, length, solution) for f in (0.25, 0.75))
quarter_rays = trace(length, 60000, 2, start=0.25 * length)
three_rays = trace(length, 60000, 3, start=0.75 * length)
assert abs(quarter_rays - quarter) < 0.009
assert abs(three_rays - three) < 0.009
assert abs(quarter_rays + three_rays - 1) < 0.012

kT = const.k * T
mass = mass_u * const.atomic_mass
pressure = p_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * kT)
v_mean = np.sqrt(8 * kT / (np.pi * mass))
v_scale = np.sqrt(kT / mass)
one_way = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(pressure / kT * v_scale * one_way / flux - 1) < 1e-8
flux_nm = flux * 1e-18
entering = flux_nm * np.pi * D_nm ** 2 / 4

# --- effects left out of the model, for the same via
sticking = [(b, transmission(length, b)) for b in (0.001, 0.01, 0.1)]
stick_rays = trace(length, rays, 4, wall_stick=0.01)
assert abs(stick_rays - sticking[1][1]) < 0.004
bottom_s = 0.1
bottom_formula = W * bottom_s / (bottom_s + W - bottom_s * W)
bottom_rays = trace(length, rays, 5, bottom_stick=bottom_s)
# tolerance: sampling noise plus non-uniform arrival on the bottom
assert abs(bottom_rays - bottom_formula) < 0.004


def relative_throughput(diameter_nm):
    return (diameter_nm / D_nm) ** 2 * transmission(2 * L_nm / diameter_nm) / W


film_nm = 2.0
size_ratio = relative_throughput(D_nm - size_nm)
film_ratio = relative_throughput(D_nm - 2 * film_nm)
cross = np.pi * (0.5e-9 * (size_nm + argon_nm)) ** 2
density = p_carrier_torr * const.torr / kT
free_path = 1 / (density * cross * np.sqrt(1 + mass_u / argon_u))
D_K = step2 * (D_nm * 0.5e-9) ** 2 / (2 * mean_path * D_nm * 0.5e-9 / v_mean)
assert abs(D_K / (v_mean * D_nm * 1e-9 / 3) - 1) < 1e-4
transit = (L_nm * 1e-9) ** 2 / (2 * D_K)
cover_time = 1 / (flux_nm * W)
assert transit < 0.01 * cover_time

print(f"integral of F over z: {area_F:.6f} R")
print(f"mean square axial step: {step2:.6f} R^2")
print(f"mean flight path: {mean_path:.6f} R")
print("L/D, W, 4D/(3L), ratio W/(4D/(3L)):")
for row in table:
    print(f"  {row[0]:4d}  {row[1]:.5f}  {row[2]:.5f}  {row[3]:.4f}")
print(f"via diameter: {D_nm:.0f} nm, depth: {L_nm:.0f} nm")
print(f"temperature: {T:.0f} K")
print(f"precursor pressure: {p_torr:.1f} Torr")
print(f"argon pressure: {p_carrier_torr:.1f} Torr")
print(f"precursor molecular mass: {mass_u:.1f} u")
print(f"transmission W: {W:.4f}")
print(f"long-tube value 4D/(3L): {limit:.4f}")
print(f"long-tube value too high by: {100 * (limit / W - 1):.1f} %")
print(f"lower bound on W: {limit * (1 - np.sqrt(3 / length) - 2 / length):.4f}")
print(f"ray-traced W: {W_rays:.4f} +- {W_error:.4f}")
print(f"line-of-sight part F(L): {F(length):.5f}")
print(f"line-of-sight share of W: {100 * F(length) / W:.1f} %")
for fraction in (0, 0.25, 0.5, 0.75, 1):
    value = profile_at(fraction * length, length, solution)
    print(f"w at x/L = {fraction:.2f}: {value:.4f}")
print(f"ray-traced w at x/L = 0.25: {quarter_rays:.4f}")
print(f"ray-traced w at x/L = 0.75: {three_rays:.4f}")
print(f"mean thermal speed: {v_mean:.1f} m/s")
print(f"flux at entrance: {flux_nm:.3e} per nm^2 per s")
print(f"molecules entering: {entering:.3e} per s")
print(f"molecules reaching bottom: {entering * W:.3e} per s")
print(f"flux at bottom, area average: {flux_nm * W:.3e} per nm^2 per s")
for beta, value in sticking:
    print(f"wall sticking {beta:.3f}: W = {value:.5f}, ratio {value / W:.3f}")
print(f"ray-traced W, wall sticking 0.010: {stick_rays:.4f}")
print(f"bottom sticking {bottom_s:.1f}, uniform formula: {bottom_formula:.4f}")
print(f"bottom sticking {bottom_s:.1f}, ray-traced: {bottom_rays:.4f}")
print(f"molecule diameter (rough): {size_nm:.1f} nm")
print(f"argon diameter (rough): {argon_nm:.2f} nm")
print(f"throughput ratio, finite molecule size: {size_ratio:.3f}")
print(f"throughput ratio, {film_nm:.0f} nm film on wall: {film_ratio:.3f}")
print(f"mean free path in argon: {free_path * 1e6:.1f} um")
print(f"diameter / mean free path: {D_nm * 1e-9 / free_path:.4f}")
print(f"Knudsen diffusion coefficient: {D_K * 1e4:.4f} cm^2/s")
print(f"diffusive filling time L^2/(2 D_K): {transit * 1e9:.1f} ns")
print(f"time for 1 arrival per nm^2 at bottom, area average: {cover_time * 1e6:.1f} us")
print("finished without a failed check")
```

Running it gives:

```
integral of F over z: 1.333333 R
mean square axial step: 2.666667 R^2
mean flight path: 2.000000 R
L/D, W, 4D/(3L), ratio W/(4D/(3L)):
     1  0.51423  1.33333  0.3857
     2  0.35657  0.66667  0.5349
     5  0.19094  0.26667  0.7160
    10  0.10932  0.13333  0.8199
    20  0.05945  0.06667  0.8918
    50  0.02528  0.02667  0.9479
   200  0.00656  0.00667  0.9840
via diameter: 50 nm, depth: 500 nm
temperature: 523 K
precursor pressure: 0.1 Torr
argon pressure: 1.0 Torr
precursor molecular mass: 401.3 u
transmission W: 0.1093
long-tube value 4D/(3L): 0.1333
long-tube value too high by: 22.0 %
lower bound on W: 0.0684
ray-traced W: 0.1108 +- 0.0009
line-of-sight part F(L): 0.00249
line-of-sight share of W: 2.3 %
w at x/L = 0.00: 0.0481
w at x/L = 0.25: 0.2806
w at x/L = 0.50: 0.5000
w at x/L = 0.75: 0.7194
w at x/L = 1.00: 0.9519
ray-traced w at x/L = 0.25: 0.2826
ray-traced w at x/L = 0.75: 0.7154
mean thermal speed: 166.1 m/s
flux at entrance: 7.667e+04 per nm^2 per s
molecules entering: 1.505e+08 per s
molecules reaching bottom: 1.646e+07 per s
flux at bottom, area average: 8.382e+03 per nm^2 per s
wall sticking 0.001: W = 0.10231, ratio 0.936
wall sticking 0.010: W = 0.06120, ratio 0.560
wall sticking 0.100: W = 0.00689, ratio 0.063
ray-traced W, wall sticking 0.010: 0.0607
bottom sticking 0.1, uniform formula: 0.0551
bottom sticking 0.1, ray-traced: 0.0542
molecule diameter (rough): 0.9 nm
argon diameter (rough): 0.36 nm
throughput ratio, finite molecule size: 0.950
throughput ratio, 2 nm film on wall: 0.788
mean free path in argon: 13.1 um
diameter / mean free path: 0.0038
Knudsen diffusion coefficient: 0.0277 cm^2/s
diffusive filling time L^2/(2 D_K): 45.2 ns
time for 1 arrival per nm^2 at bottom, area average: 119.3 us
finished without a failed check
```
